# Reaction grand energies to second order in the electrode potential: test program

```python
# Result under test (Hartree atomic units, e = 1).
# State X has free energy F_X(q) at net cell charge q; electrode potential U = -mu = dF/dq;
# grand energy Omega_X(U) = min_q [F_X(q) - U q]; U_X = potential of zero charge (PZC);
# C_X = dq/dU = 1/F'' and C1_X = dC/dU = -F'''/F''^3, both at U_X.
# With u = U-U_A, dU0 = U_B-U_A, dC = C_B-C_A, dF0 = F_B(0)-F_A(0):
#   dOmega = dF0 - C_B dU0^2/2 + C_B dU0 u - dC u^2/2 + R3 + ...,
#   R3 = -C1_B (u-dU0)^3/6 + C1_A u^3/6;  exactly: slope = -dq(U), curvature = -dC(U).
# n electrons taken up with ions add n U.  Relaxing a coordinate R: C -> C + g^2/K.
# Model: mean-field Newns-Anderson electrode with a Helmholtz gap, solved by diagonalization
# either at fixed charge (source of the coefficients) or at fixed potential (exact dOmega).
from collections import namedtuple
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, entr
from scipy.constants import physical_constants as pc, e as e_SI

EV = pc['Hartree energy in eV'][0]
UF_CM2 = e_SI**2 / pc['Hartree energy'][0] / (pc['Bohr radius'][0] * 100)**2 * 1e6

# ---- symbolic checks ----
xs, a, b, F0, U0 = sp.symbols('x a b F0 U0', positive=True)
qs = (-a + sp.sqrt(a**2 + 2*b*xs)) / b      # root of dF/dq = U0 + x for a cubic F
om = F0 + U0*qs + a*qs**2/2 + b*qs**3/6 - (U0 + xs)*qs
for order, want in enumerate([F0, 0, -1/(2*a), b/(6*a**3)]):
    assert sp.simplify(sp.diff(om, xs, order).subs(xs, 0)/sp.factorial(order) - want) == 0
Us, Ur, ua, ub, ca, cb = sp.symbols('U Ur UA UB CA CB')
dom = -cb*(Us - ub)**2/2 + ca*(Us - ua)**2/2
us, d0 = Us - ua, ub - ua
assert sp.expand(dom - (-cb*d0**2/2 + cb*d0*us - (cb - ca)*us**2/2)) == 0
assert sp.expand(sp.diff(dom, Us).subs(Us, Ur)
                 - ((ca + cb)/2*d0 - (cb - ca)*(Ur - (ua + ub)/2))) == 0
assert sp.expand(sp.diff(dom, Us).subs(Us, ub) - ca*d0) == 0

# ---- model ----
M, W, EC, KT, UA_CH = 100, 0.2, -0.17, 0.001, 0.1
AREA, GAP, EPSR, SIG = 400.0, 6.0, 6.0, 0.02
CH1, Q1 = EPSR*AREA/(4*np.pi*GAP), SIG*AREA
LEV = EC + W*((np.arange(M) + 0.5)/M - 0.5)
State = namedtuple('State', 'x de V Z')     # gap fraction, level - EC, coupling, core charge
A, B = State(0.5, 0.05, 0.03, 1), State(0.25, -0.04, 0.05, 1)
BARE = State(0.5, 5.0, 0.0, 0)              # empty uncoupled orbital, no core
Sol = namedtuple('Sol', 'F U q qa omega N')

def electrostatics(x, s, qm, qa):
    ch, Q, q = s*CH1, s*Q1, qm + qa
    E = (x*qm**2 + (1 - x)*q**2)/(2*ch) + qm**3/(6*ch*Q) + UA_CH*qa**2/2
    return E, (x*qm + (1 - x)*q)/ch + qm**2/(2*ch*Q), (1 - x)*q/ch + UA_CH*qa

@lru_cache(maxsize=None)
def solve(st, s=1, q=None, U=None, shift=0.0):
    """Self-consistent solution for a cell s times the unit cell, at fixed q or fixed U.
    The adsorbate couples to one combination of each s-fold degenerate metal level."""
    def at(w):      # w: adsorbate level shift relative to the metal; m: Fermi level in metal frame
        h = np.diag(np.append(LEV, EC + st.de + shift + w))
        h[:M, M] = h[M, :M] = st.V/np.sqrt(M)
        e, v = np.linalg.eigh(h)
        wa = v[M]**2
        def charges(m):
            f = expit((m - e)/KT)
            na = 2*f@wa
            nm = 2*f.sum() - na + 2*(s - 1)*expit((m - LEV)/KT).sum()
            return s*M - nm, st.Z - na
        if U is None:
            res = lambda m: sum(charges(m)) - q
        else:
            res = lambda m: m - electrostatics(st.x, s, *charges(m))[1] + U
        m = brentq(res, EC - 0.005, EC + 0.005, xtol=1e-14, rtol=1e-15)
        return (e, m) + charges(m)
    def outer(w):
        _, _, qm, qa = at(w)
        _, pm, pa = electrostatics(st.x, s, qm, qa)
        return w - (pm - pa)
    w = brentq(outer, -0.2, 0.2, xtol=1e-12, rtol=1e-15)
    e, m, qm, qa = at(w)
    E, pm, _ = electrostatics(st.x, s, qm, qa)
    F = E - w*(st.Z - qa)
    for lev, deg in ((e, 2), (LEV, 2*(s - 1))):
        f, g = expit((m - lev)/KT), expit((lev - m)/KT)
        F += deg*(f@lev - KT*(entr(f) + entr(g)).sum())
    pot = pm - m if U is None else U
    qt = qm + qa
    if U is None:       # removes the root-finder residual (about 1e-11 e) in the charge
        F, qt = F + pot*(q - qt), q
    return Sol(F, pot, qt, qa, F - pot*qt, s*M + st.Z - qt)

def canon(st, s=1, q0=0.0):
    """F, U, C, dC/dU from fixed-charge free energies."""
    h = 0.05*s
    f = [solve(st, s, q=q0 + k*h).F for k in (-2, -1, 0, 1, 2)]
    f2 = (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4])/(12*h*h)
    f3 = (f[4] - 2*f[3] + 2*f[1] - f[0])/(2*h**3)
    return f[2], solve(st, s, q=q0).U, 1/f2, -f3/f2**3

def slope_curv(fun, U, h=1e-3):
    lo, mid, hi = fun(U - h), fun(U), fun(U + h)
    return (hi - lo)/(2*h), (hi - 2*mid + lo)/h**2

def reaction(X, Y, s=1):
    return lambda U: solve(Y, s, U=U).omega - solve(X, s, U=U).omega

print(f"metal: M={M} levels, width {W} Eh, centre {EC} Eh, kT={KT} Eh, U_a={UA_CH} Eh")
print(f"gap: area {AREA} bohr^2, d={GAP} bohr, eps={EPSR}, Q/area={SIG} e/bohr^2")
print(f"C_H={CH1:.4f} e^2/Eh = {CH1/AREA*UF_CM2:.2f} uF/cm^2, Q={Q1:.2f} e")
for nm, st in (('A', A), ('B', B)):
    print(f"state {nm}: x={st.x}, level-Ec={st.de} Eh, coupling={st.V} Eh, core={st.Z} e")

# dF/dq = U away from neutrality, and the Legendre minimum
dFdq = (solve(A, q=0.31).F - solve(A, q=0.29).F)/0.02
assert abs(dFdq - solve(A, q=0.3).U) < 1e-6
print(f"A, q=0.3 e: dF/dq={dFdq:.7f}, -mu={solve(A, q=0.3).U:.7f} Eh/e")
FA, UA, CA, C1A = canon(A)
FB, UB, CB, C1B = canon(B)
Ut = UA + 0.01
mn = minimize_scalar(lambda q: solve(A, q=float(q)).F - Ut*q, bounds=(-1, 1),
                     method='bounded', options={'xatol': 1e-5})
assert abs(mn.fun - solve(A, U=Ut).omega) < 1e-9 and abs(mn.x - solve(A, U=Ut).q) < 1e-4
print(f"A, U=U_A+0.01: min(F-Uq)={mn.fun:.8f}, direct={solve(A, U=Ut).omega:.8f} Eh")

# single-state series about the PZC
for nm, st, (F, U, C, C1) in (('A', A, (FA, UA, CA, C1A)), ('B', B, (FB, UB, CB, C1B))):
    x = 0.002
    hi, lo = solve(st, U=U + x).omega, solve(st, U=U - x).omega
    assert abs(solve(st, U=U).q) < 1e-8 and abs(solve(st, U=U).omega - F) < 1e-10
    assert abs(-(hi + lo - 2*F)/x**2/C - 1) < 2e-4
    assert abs(-3*(hi - lo)/x**3 - C1) < 0.3 and abs(C1) > 30
    print(f"{nm}: F0={F:.7f} Eh, PZC={U:.6f} Eh/e = {U*EV:.4f} V, q_ads={solve(st, q=0.0).qa:.4f} e")
    print(f"{nm}: C={C:.4f} e^2/Eh = {C/AREA*UF_CM2:.2f} uF/cm^2, dC/dU={C1:.2f} e^3/Eh^2")

dF0, dU0, dC = FB - FA, UB - UA, CB - CA
print(f"dF0={dF0:.7f} Eh = {dF0*EV:.4f} eV; dU0={dU0:.6f} Eh/e = {dU0*EV:.4f} V")
print(f"C_B dU0^2/2={CB*dU0**2/2:.7f} Eh; constant term={dF0 - CB*dU0**2/2:.7f} Eh")
print(f"linear C_B dU0={CB*dU0:.5f} e; dC={dC:.4f} e^2/Eh = {dC/EV:.4f} e/V")

# slope and curvature at U_A
dOm = reaction(A, B)
sl, cu = slope_curv(dOm, UA)
qB = solve(B, U=UA).q
CB_at_UA = canon(B, q0=qB)[2]
assert abs(sl + qB) < 5e-5 and abs(cu + CB_at_UA - CA) < 2e-3
assert abs(sl - (CB*dU0 - C1B*dU0**2/2)) < 0.15*abs(C1B*dU0**2/2)
assert abs(cu + dC - C1B*dU0) < 0.15*abs(C1B*dU0)
print(f"at U_A: slope={sl:.5f}, -q_B={-qB:.5f}, with C1 term={CB*dU0 - C1B*dU0**2/2:.5f} e")
print(f"at U_A: C_B(U_A)={CB_at_UA:.4f}, C1_B dU0={C1B*dU0:.4f} e^2/Eh")
print(f"at U_A: curvature={cu:.4f}, -dC={-dC:.4f}, -(dC-C1_B dU0)={-(dC - C1B*dU0):.4f} e^2/Eh")

print("u (Eh/e), u (V): dOmega exact, quadratic, quadratic+R3 (Eh); exact (eV)")
for u in (-0.01, -0.005, 0.0, 0.005, 0.01, 0.015, 0.02):
    ex = dOm(UA + u)
    quad = dF0 - CB*dU0**2/2 + CB*dU0*u - dC*u*u/2
    r3 = -C1B*(u - dU0)**3/6 + C1A*u**3/6
    assert abs(ex - quad - r3) < 0.15*(abs(C1B*(u - dU0)**3) + abs(C1A*u**3))/6
    print(f"{u:+.3f} {u*EV:+.3f}: {ex:.7f} {quad:.7f} {quad + r3:.7f}; {ex*EV:.4f}")

# slope about a reference potential that is not a PZC
Uref = UA + 0.015
slr = slope_curv(dOm, Uref)[0]
pz, cap = (CA + CB)/2*dU0, -dC*(Uref - (UA + UB)/2)
cub = -C1B*(Uref - UB)**2/2 + C1A*(Uref - UA)**2/2
assert abs(slr - (pz + cap + cub)) < 2e-3 and abs(slr - (pz + cub)) > 1e-2
print(f"U_r=U_A+0.015: slope={slr:.5f}; PZC part={pz:.5f}, dC part={cap:.5f}, cubic={cub:.5f} e")

# control pair with no PZC shift (level at band centre)
P1, P2 = State(0.5, 0.0, 0.03, 1), State(0.25, 0.0, 0.05, 1)
c1, c2 = canon(P1), canon(P2)
s0, k0 = slope_curv(reaction(P1, P2), c1[1])
assert abs(c2[1] - c1[1]) < 1e-9 and abs(s0) < 1e-5
assert abs(k0 + c2[2] - c1[2]) < 2e-3 and abs(k0) > 0.5
print(f"control (A, B with level-Ec=0): |dU0|={abs(c2[1]-c1[1]):.6f} Eh/e, |slope|={abs(s0):.5f} e")
print(f"control: curvature={k0:.4f}, -dC={c1[2]-c2[2]:.4f} e^2/Eh")

# Faradaic step bare -> B from F - mu N with absolute electron numbers
Ub = solve(BARE, q=0.0).U
full = lambda st, U: solve(st, U=U).F + U*solve(st, U=U).N
slf = slope_curv(lambda U: full(B, U) - full(BARE, U), Ub)[0]
n, dUb = B.Z - BARE.Z, UB - Ub
assert abs(slf - (n + CB*dUb - C1B*dUb**2/2)) < 1e-4
print(f"bare->B: PZC bare={Ub:.6f}, shift={dUb:.6f} Eh/e, n={n}")
print(f"bare->B: slope={slf:.5f}, n+C_B dU0={n + CB*dUb:.5f} e")

# cell-size scaling
print("s: dU0 (Eh/e), C_B, C_B dU0 (e), C_B dU0^2/2 (Eh), dC, C1_B dU0, -curvature (e^2/Eh)")
rows = {}
for s in (1, 4, 16, 32):
    xa, xb = canon(A, s), canon(B, s)
    d = xb[1] - xa[1]
    rows[s] = (d, xb[2], xb[2]*d, xb[2]*d*d/2, xb[2] - xa[2], xb[3]*d,
               -slope_curv(reaction(A, B, s), xa[1])[1])
    r = rows[s]
    print(f"{s}: {r[0]:.6f} {r[1]:.2f} {r[2]:.5f} {r[3]:.7f} {r[4]:.4f} {r[5]:.4f} {r[6]:.4f}")
ratio = np.array(rows[16])/np.array(rows[32])
assert np.allclose(ratio, [2, 0.5, 1, 2, 1, 1, 1], rtol=0.04, atol=0)
big = rows[32]
assert abs(big[6] - (big[4] - big[5])) < 0.02 and abs(big[6] - big[4]) > 0.3

# relaxation: energy -lam R q_ads + k R^2/2 added to state A
lam = 0.05
print(f"relaxation of A at U_A: coupling {lam} Eh, R dimensionless")
for k in (0.05, -0.05):
    omR = lambda U, R: solve(A, U=U, shift=lam*R).omega - lam*R*A.Z + k*R*R/2
    Rstar = lambda U: brentq(lambda R: k*R - lam*solve(A, U=U, shift=lam*R).qa,
                             -1.5, 1.5, xtol=1e-9)
    slR, cuR = slope_curv(lambda U: omR(U, Rstar(U)), UA)
    R0, hR = Rstar(UA), 0.02
    force, K = slope_curv(lambda R: omR(UA, R), R0, hR)
    g = (solve(A, U=UA, shift=lam*(R0 + hR)).q - solve(A, U=UA, shift=lam*(R0 - hR)).q)/(2*hR)
    Cfro = -slope_curv(lambda U: omR(U, R0), UA)[1]
    q0 = solve(A, U=UA, shift=lam*R0).q
    assert abs(force) < 1e-5 and abs(slR + q0) < 1e-4
    assert abs(-cuR - (Cfro + g*g/K)) < 2e-3 and (-cuR - Cfro)*np.sign(k) > 0.1
    print(f"k={k} Eh: R={R0:.4f}, q={q0:.4f} e, g={g:.4f} e, K={K:.5f} Eh")
    print(f"k={k} Eh: C frozen={Cfro:.4f}, relaxed={-cuR:.4f}, g^2/K={g*g/K:.4f} e^2/Eh")

print("all tests passed")
```

Printed output:

```
metal: M=100 levels, width 0.2 Eh, centre -0.17 Eh, kT=0.001 Eh, U_a=0.1 Eh
gap: area 400.0 bohr^2, d=6.0 bohr, eps=6.0, Q/area=0.02 e/bohr^2
C_H=31.8310 e^2/Eh = 16.73 uF/cm^2, Q=8.00 e
state A: x=0.5, level-Ec=0.05 Eh, coupling=0.03 Eh, core=1 e
state B: x=0.25, level-Ec=-0.04 Eh, coupling=0.05 Eh, core=1 e
A, q=0.3 e: dF/dq=0.1732022, -mu=0.1732021 Eh/e
A, U=U_A+0.01: min(F-Uq)=-22.16093977, direct=-22.16093977 Eh
A: F0=-22.1592561 Eh, PZC=0.164261 Eh/e = 4.4698 V, q_ads=0.3604 e
A: C=34.0397 e^2/Eh = 17.89 uF/cm^2, dC/dU=-112.64 e^3/Eh^2
B: F0=-22.2756851 Eh, PZC=0.172261 Eh/e = 4.6875 V, q_ads=-0.2466 e
B: C=30.4650 e^2/Eh = 16.01 uF/cm^2, dC/dU=-92.57 e^3/Eh^2
dF0=-0.1164290 Eh = -3.1682 eV; dU0=0.008000 Eh/e = 0.2177 V
C_B dU0^2/2=0.0009750 Eh; constant term=-0.1174040 Eh
linear C_B dU0=0.24373 e; dC=-3.5748 e^2/Eh = -0.1314 e/V
at U_A: slope=0.24678, -q_B=0.24679, with C1 term=0.24669 e
at U_A: C_B(U_A)=31.2404, C1_B dU0=-0.7406 e^2/Eh
at U_A: curvature=2.7994, -dC=3.5748, -(dC-C1_B dU0)=2.8342 e^2/Eh
u (Eh/e), u (V): dOmega exact, quadratic, quadratic+R3 (Eh); exact (eV)
-0.010 -0.272: -0.1197381 -0.1196626 -0.1197338; -3.2582
-0.005 -0.136: -0.1186108 -0.1185780 -0.1186095; -3.2276
+0.000 +0.000: -0.1174121 -0.1174040 -0.1174119; -3.1949
+0.005 +0.136: -0.1161434 -0.1161407 -0.1161434; -3.1604
+0.010 +0.272: -0.1148061 -0.1147879 -0.1148066; -3.1240
+0.015 +0.408: -0.1134016 -0.1133459 -0.1134039; -3.0858
+0.020 +0.544: -0.1119311 -0.1118144 -0.1119379; -3.0458
U_r=U_A+0.015: slope=0.28754; PZC part=0.25803, dC part=0.03932, cubic=-0.01040 e
control (A, B with level-Ec=0): |dU0|=0.000000 Eh/e, |slope|=0.00000 e
control: curvature=1.5881, -dC=1.5881 e^2/Eh
bare->B: PZC bare=0.170000, shift=0.002261 Eh/e, n=1
bare->B: slope=1.06912, n+C_B dU0=1.06889 e
s: dU0 (Eh/e), C_B, C_B dU0 (e), C_B dU0^2/2 (Eh), dC, C1_B dU0, -curvature (e^2/Eh)
1: 0.008000 30.46 0.24373 0.0009750 -3.5748 -0.7406 -2.7994
4: 0.002180 122.91 0.26789 0.0002919 -3.9295 -0.9512 -2.9664
16: 0.000558 493.05 0.27507 0.0000767 -4.0261 -1.0149 -3.0080
32: 0.000280 986.59 0.27632 0.0000387 -4.0425 -1.0260 -3.0148
relaxation of A at U_A: coupling 0.05 Eh, R dimensionless
k=0.05 Eh: R=0.5563, q=0.0956 e, g=0.1600 e, K=0.03350 Eh
k=0.05 Eh: C frozen=34.2252, relaxed=34.9896, g^2/K=0.7644 e^2/Eh
k=-0.05 Eh: R=-0.2621, q=-0.0484 e, g=0.1875 e, K=-0.06897 Eh
k=-0.05 Eh: C frozen=33.9084, relaxed=33.3989, g^2/K=-0.5095 e^2/Eh
all tests passed
```
